# Bohm Criterion for a Steady Sheath, with a Low-k Charging Example: verification in Python

```python
"""
Result under test: a field-free, quasineutral sheath edge with cold ions and
Boltzmann electrons joins to a monotone sheath only if the ion entrance speed
is at least the Bohm speed c_s = sqrt(k_B T_e / M).
Symbols: chi = -e*phi/(k_B T_e); mach = entrance speed / c_s; distance in Debye
lengths of the edge density; densities in units of the edge density;
W(chi) = half the gain of (d chi/d distance)^2 from the edge to chi.
The bound concerns existence of a steady profile, not growth in time.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf


def net_charge(chi, mach):
    return (1 + 2 * chi / mach**2) ** -0.5 - np.exp(-chi)


def W(chi, mach):
    # Rationalized square root avoids cancellation at small chi.
    return 2 * chi / (np.sqrt(1 + 2 * chi / mach**2) + 1) + np.expm1(-chi)


def reached(x, y):
    return y[0] - 3.0


def turned(x, y):
    return y[1]


reached.terminal = True
turned.terminal = True
turned.direction = -1


def raw_sheath(mach, slope, span, events=None):
    """Integrate ion momentum, continuity and Poisson; no energy law is used."""
    def rhs(x, y):
        chi, dchi, speed = y
        return [dchi, mach / speed - np.exp(-chi), dchi / speed]
    return solve_ivp(rhs, (0, span), [0.0, slope, mach], method="DOP853",
                     rtol=1e-10, atol=1e-14, events=events)


# Linear behaviour on either side of the Bohm speed.
tiny = 1e-6
rate = np.sqrt(1 - 1 / 1.2**2)
wave = np.sqrt(1 / 0.8**2 - 1)
fast = raw_sheath(1.2, tiny, 5.0).y[0, -1] / tiny
slow = raw_sheath(0.8, tiny, 5.0).y[0, -1] / tiny
assert abs(fast / (np.sinh(5 * rate) / rate) - 1) < 1e-4
assert abs(slow / (np.sin(5 * wave) / wave) - 1) < 1e-4

# Nonlinear first integral and ion energy along the raw solution.
path = raw_sheath(1.0, 0.01, 400, [reached])
assert len(path.t_events[0]) == 1
chi, dchi, speed = path.y
assert np.max(abs((dchi**2 - 0.01**2) / 2 - W(chi, 1.0))) < 1e-7
assert np.max(abs(speed**2 - 1 - 2 * chi)) < 1e-7

# Threshold speed from the integrated charge, for a shrinking potential step.
steps = [0.1, 0.01, 0.001]
thresholds = []
for step in steps:
    thresholds.append(brentq(
        lambda m: quad(net_charge, 0, step, args=(m,), epsabs=1e-15)[0],
        0.5, 1.5))
assert abs(thresholds[-1] - (1 - steps[-1] / 3)) < 1e-5
grid = np.logspace(-3, 1.5, 300)
for m in (1.0, 1.3, 2.0):
    assert np.all(net_charge(grid, m) > 0) and np.all(W(grid, m) > 0)
for m in (0.5, 0.9, 0.99):
    assert W(1e-3, m) < 0 and W(-1e-3, m) < 0

# Algebraic edge at exactly the Bohm speed.
gap = quad(lambda c: 1 / np.sqrt(2 * W(c, 1.0)), 1e-4, 4e-4)[0]
assert abs(gap / (np.sqrt(6) * (100 - 50)) - 1) < 1e-3


# Time-dependent linear flow on a periodic spectral grid.
def flow_modes(mach, box, points=21):
    k = 2 * np.pi * np.fft.fftfreq(points, box / points)
    eye = np.eye(points)
    D = np.fft.ifft(1j * k[:, None] * np.fft.fft(eye, axis=0), axis=0).real
    G = np.linalg.inv(eye - D @ D)
    return np.linalg.eigvals(np.block([[-mach * D, -D],
                                       [-D @ G, -mach * D]]))


box = 2 * np.pi / wave
modes_slow, modes_fast = flow_modes(0.8, box), flow_modes(1.2, box)
growth = max(np.max(abs(modes_slow.real)), np.max(abs(modes_fast.real)))
assert growth < 1e-6
# Two zero modes are uniform shifts; the other two are a standing wave.
standing_slow = int(np.sum(abs(modes_slow) < 1e-6)) - 2
standing_fast = int(np.sum(abs(modes_fast) < 1e-6)) - 2
assert standing_slow == 2 and standing_fast == 0


# Least edge field with slow ions for a monotone sheath whose wall potential
# lies beyond the minimum of W; a smaller drop to the wall needs less.
def least_slope(mach):
    top = brentq(net_charge, 1e-5, 3.0, args=(mach,))
    return np.sqrt(-2 * W(top, mach))


slope90 = least_slope(0.9)
weak = raw_sheath(0.9, 0.98 * slope90, 400, [reached, turned])
strong = raw_sheath(0.9, 1.02 * slope90, 400, [reached, turned])
assert len(weak.t_events[1]) == 1 and len(weak.t_events[0]) == 0
assert len(strong.t_events[0]) == 1 and len(strong.t_events[1]) == 0
assert abs(least_slope(0.999) / np.sqrt((1 / 0.999**2 - 1)**3 / 3) - 1) < 0.01


# Quasineutral presheath: distance in c_s/ionization rate, density from centre.
def presheath(x, y):
    n, u = y
    return np.linalg.solve([[u, n], [u**2 + 1, 2 * n * u]], [n, 0.0])


pre = solve_ivp(presheath, (0, 0.57), [1.0, 0.0], method="DOP853",
                rtol=1e-9, atol=1e-11, max_step=1e-3)
n_end, u_end = pre.y[:, -1]
assert pre.success and abs(n_end - 1 / (1 + u_end**2)) < 1e-6
assert abs(2 * np.arctan(u_end) - u_end - 0.57) < 1e-6
field_end = -presheath(0.57, [n_end, u_end])[0] / n_end
assert abs(field_end / (2 * u_end / (1 - u_end**2)) - 1) < 1e-6
presheath_length = np.pi / 2 - 1

# Example inputs: rough values for an unbiased inductive argon plasma.
Te, edge_cm3, mass_u = 3.0, 5e10, 39.95
pressure, gas_K, half_gap_cm = 5.0, 300.0, 3.0
film_nm, trench_nm, permittivity = 100.0, 100.0, 2.5
Ti, cross_cm2, rf_MHz = 0.05, 1e-14, 13.56
photon_flux, photo_yield = 1e16, 0.05
breakdown, barrier, leakage = 5.0, 3.0, 1e-6

e, me, eps0 = const.e, const.m_e, const.epsilon_0
M = mass_u * const.atomic_mass
cs = np.sqrt(e * Te / M)
debye = np.sqrt(eps0 * Te / (e * edge_cm3 * 1e6))
ion_flux = edge_cm3 * cs * 100
current = e * ion_flux


# Floating drop from a half-Maxwellian flux, with optional photoemission.
def electron_flux(drop):
    f = lambda v: v * np.exp(-v**2 / 2) / np.sqrt(2 * np.pi)
    return quad(f, np.sqrt(2 * drop), 12, epsabs=1e-14)[0]


def floating_drop(photo_ratio=0.0):
    need = np.sqrt(me / M) * (1 + photo_ratio)
    return brentq(lambda c: electron_flux(c) / need - 1, 0.5, 12)


drop = floating_drop()
assert abs(drop - 0.5 * np.log(M / (2 * np.pi * me))) < 1e-6
photo_ratio = photo_yield * photon_flux / ion_flux
photo_shift = Te * (drop - floating_drop(photo_ratio))
impact = Te * (drop + 0.5)
thickness = quad(lambda c: 1 / np.sqrt(2 * W(c, 1.0)), 0.1, drop)[0] * debye


# Electrons beyond the wall barrier do not return.
def lossy_density(c):
    low = -np.sqrt(2 * (drop - c))
    g = lambda v: np.exp(-v**2 / 2) / np.sqrt(2 * np.pi)
    return np.exp(-c) * quad(g, low, 10, epsabs=1e-12, epsrel=1e-12)[0]


h = 1e-3
log_slope = -(np.log(lossy_density(h)) - np.log(lossy_density(-h))) / (2 * h)
expected = 1 + np.exp(-drop) / (np.sqrt(np.pi * drop) * (1 + erf(np.sqrt(drop))))
assert abs(log_slope - expected) < 1e-5
loss_speed = log_slope**-0.5

# Warm ions: flat velocity distribution with temperature Ti.
warm_speed = np.sqrt(1 + 3 * Ti / Te)
half_width = np.sqrt(3 * Ti / Te)


def warm_density(c):
    hi, lo = warm_speed + half_width, warm_speed - half_width
    return (np.sqrt(hi**2 + 2*c) - np.sqrt(lo**2 + 2*c)) / (2 * half_width)


assert abs((warm_density(1e-4) - warm_density(-1e-4)) / 2e-4 + 1) < 1e-5

# Finite Debye length: rough estimate from equating the presheath field with
# the least sheath field; a sheath can form without this equality.
scale = debye * 100 * presheath_length / half_gap_cm
finite_speed = brentq(lambda m: 2*m*scale/(1-m**2) - least_slope(m), 0.5, 0.9999)
gas_cm3 = pressure * 1e-3 * const.torr / (const.k * gas_K) * 1e-6
free_path_cm = 1 / (gas_cm3 * cross_cm2)
ion_MHz = cs / debye / (2 * np.pi) / 1e6


# Strip over a conductor in a uniform dielectric, by charge segments.
def strip_capacitance(width, height, count=300):
    d = width / count
    x = (np.arange(count) + 0.5) * d
    a = x[:, None] - x[None, :]
    F = lambda t: t * np.log(abs(t)) - t
    near = (F(a + d / 2) - F(a - d / 2)) / d
    image = 0.5 * np.log(a**2 + 4 * height**2)
    return np.sum(np.linalg.solve((image - near) / (2*np.pi), np.ones(count)))


assert abs(strip_capacitance(1, 50) / (2*np.pi / np.log(400)) - 1) < 5e-3
fringe = strip_capacitance(trench_nm, film_nm) * film_nm / trench_nm
film_field = impact / (film_nm * 1e-7) / 1e6
time_plane = permittivity * eps0 * film_field * 1e8 / (current * 1e4)

# Fowler-Nordheim tunnelling exponent: the path leaves the tilted barrier inside
# the film. Uses the mean film field and the free electron mass.
F_si = film_field * 1e8
exit_m = barrier / F_si
assert exit_m < film_nm * 1e-9
wkb = 2 * quad(lambda s: np.sqrt(2 * me * e * barrier * (1 - s)) / const.hbar,
               0, 1)[0] * exit_m


def show(label, value, unit="", fmt=".3g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


for step, value in zip(steps, thresholds):
    show(f"Threshold speed/c_s for chi step {step}", value, "", ".5f")
show("Spatial growth rate at 1.2 c_s", rate, "per Debye length", ".4f")
show("Standing wave number at 0.8 c_s", wave, "per Debye length", ".4f")
show("Largest growth rate in time, c_s/Debye length", growth, "", ".1e")
show("Standing modes at 0.8 c_s", standing_slow, "", "d")
show("Standing modes at 1.2 c_s, same box", standing_fast, "", "d")
show("Least edge slope at 0.9 c_s", slope90, "T_e/(e Debye length)", ".4f")
show("Least edge field at 0.9 c_s", slope90 * Te / (debye * 100), "V/cm")
show("Presheath length", presheath_length, "c_s/ionization rate", ".4f")
show("Input electron temperature", Te, "eV")
show("Input edge density", edge_cm3, "cm^-3", ".1e")
show("Input argon mass", mass_u, "u", ".2f")
show("Input pressure", pressure, "mTorr")
show("Input gas temperature", gas_K, "K")
show("Input plasma half-gap", half_gap_cm, "cm")
show("Input remaining film thickness", film_nm, "nm")
show("Input trench width", trench_nm, "nm")
show("Input relative permittivity", permittivity)
show("Bohm speed", cs / 1000, "km/s", ".3f")
show("Ion energy at edge", M * cs**2 / (2 * e), "eV", ".3f")
show("Debye length", debye * 1e6, "um", ".1f")
show("Ion flux", ion_flux, "cm^-2 s^-1", ".3e")
show("Ion current density", current * 1000, "mA/cm2", ".3f")
show("Floating drop chi_w", drop, "", ".3f")
show("Floating drop", drop * Te, "V", ".2f")
show("Ion impact energy", impact, "eV", ".2f")
show("Sheath from chi=0.1 to wall, field-free edge at c_s", thickness * 1e6, "um", ".0f")
show("Shaded film voltage limit for ions entering at c_s", impact, "V", ".2f")
show("Mean shaded film field at that voltage", film_field, "MV/cm", ".2f")
show("Charging time at full ion current, plane capacitor", time_plane * 1e3, "ms")
show("Embedded strip/plane capacitance", fringe, "", ".2f")
show("Charging time at full ion current, embedded strip", time_plane * fringe * 1e3, "ms")
show("Rough ion temperature", Ti, "eV")
show("Warm-ion threshold/c_s", warm_speed, "", ".4f")
show("Threshold/c_s with electron wall loss", loss_speed, "", ".5f")
show("Finite-Debye-length entrance estimate/c_s", finite_speed, "", ".3f")
show("Rough ion-neutral cross-section", cross_cm2, "cm2", ".0e")
show("Ion mean free path", free_path_cm * 10, "mm", ".2f")
show("Sheath thickness/ion mean free path", thickness * 100 / free_path_cm)
show("Ion plasma frequency", ion_MHz, "MHz", ".2f")
show("Drive frequency/ion plasma frequency", rf_MHz / ion_MHz, "", ".2f")
show("Rough vacuum-ultraviolet flux", photon_flux, "cm^-2 s^-1", ".0e")
show("Rough photoelectron yield", photo_yield)
show("Photoemission/ion flux", photo_ratio)
show("Floating-drop reduction by photoemission", photo_shift, "V")
show("Rough breakdown field", breakdown, "MV/cm")
show("Mean film field/breakdown field", film_field / breakdown)
show("Rough tunnelling barrier", barrier, "eV")
show("log10 tunnelling probability", -wkb / np.log(10), "", ".0f")
show("Rough film leakage", leakage, "A/cm2", ".0e")
show("Leakage/ion current", leakage / current, "", ".1e")
print("success")
```

Printed output:

```
Threshold speed/c_s for chi step 0.1: 0.96749
Threshold speed/c_s for chi step 0.01: 0.99667
Threshold speed/c_s for chi step 0.001: 0.99967
Spatial growth rate at 1.2 c_s: 0.5528 per Debye length
Standing wave number at 0.8 c_s: 0.7500 per Debye length
Largest growth rate in time, c_s/Debye length: 1.1e-15
Standing modes at 0.8 c_s: 2
Standing modes at 1.2 c_s, same box: 0
Least edge slope at 0.9 c_s: 0.0504 T_e/(e Debye length)
Least edge field at 0.9 c_s: 26.3 V/cm
Presheath length: 0.5708 c_s/ionization rate
Input electron temperature: 3 eV
Input edge density: 5.0e+10 cm^-3
Input argon mass: 39.95 u
Input pressure: 5 mTorr
Input gas temperature: 300 K
Input plasma half-gap: 3 cm
Input remaining film thickness: 100 nm
Input trench width: 100 nm
Input relative permittivity: 2.5
Bohm speed: 2.692 km/s
Ion energy at edge: 1.500 eV
Debye length: 57.6 um
Ion flux: 1.346e+16 cm^-2 s^-1
Ion current density: 2.156 mA/cm2
Floating drop chi_w: 4.679
Floating drop: 14.04 V
Ion impact energy: 15.54 eV
Sheath from chi=0.1 to wall, field-free edge at c_s: 603 um
Shaded film voltage limit for ions entering at c_s: 15.54 V
Mean shaded film field at that voltage: 1.55 MV/cm
Charging time at full ion current, plane capacitor: 0.159 ms
Embedded strip/plane capacitance: 2.98
Charging time at full ion current, embedded strip: 0.475 ms
Rough ion temperature: 0.05 eV
Warm-ion threshold/c_s: 1.0247
Threshold/c_s with electron wall loss: 0.99939
Finite-Debye-length entrance estimate/c_s: 0.947
Rough ion-neutral cross-section: 1e-14 cm2
Ion mean free path: 6.21 mm
Sheath thickness/ion mean free path: 0.097
Ion plasma frequency: 7.44 MHz
Drive frequency/ion plasma frequency: 1.82
Rough vacuum-ultraviolet flux: 1e+16 cm^-2 s^-1
Rough photoelectron yield: 0.05
Photoemission/ion flux: 0.0372
Floating-drop reduction by photoemission: 0.109 V
Rough breakdown field: 5 MV/cm
Mean film field/breakdown field: 0.311
Rough tunnelling barrier: 3 eV
log10 tunnelling probability: -99
Rough film leakage: 1e-06 A/cm2
Leakage/ion current: 4.6e-04
success
```
